\section*{Logarithmic correction to field emission through a parabolic depletion barrier}

\section{Field emission from a degenerate semiconductor}

The resistance of a metal contact to heavily doped n-type material can be estimated from a transmission $\exp(-\phi_B/E_{00})$, where $\phi_B$ is the barrier above the Fermi level and $E_{00}$ is an energy set by the doping. This expression ignores the Fermi energy $\xi$ of the electrons in the bulk. In the example below it makes the transmission too small by a factor of about 8 if the depletion layer is taken as empty, and of about 5 if the electrons remaining in it are counted. Expanding the tunnelling exponent in powers of the electron energy does not repair it, because the first-order coefficient is infinite. The actual correction contains a logarithm.

\subsection{The barrier and its exponent}

Let the metal fill $x<0$ and the semiconductor $x>0$. Donors of uniform density $N$ are fully ionized. In the depletion approximation there are no free electrons for $0<x<W$, and the material is neutral for $x>W$. Let $V(x)$ be the conduction-band edge as an electron potential energy, measured from its bulk value, $q>0$ the elementary charge and $\epsilon$ the static permittivity. The positive donor charge curves the electron energy upwards:
\begin{equation}
\frac{d^2V}{dx^2}=\frac{q^2N}{\epsilon},\qquad V(W)=V'(W)=0 .
\label{poisson}
\end{equation}
Two integrations give
\begin{equation}
V(x)=\frac{q^2N}{2\epsilon}(W-x)^2=E_b\left(1-\frac{x}{W}\right)^2,
\qquad W=\sqrt{\frac{2\epsilon E_b}{q^2N}},
\label{barrier}
\end{equation}
where $E_b=V(0)$ is the band bending.

Let $m$ be the effective mass along the normal and $E$ the energy of motion along the normal, with $0<E<E_b$. Transverse momentum is conserved, so $E$ is constant during tunnelling. The WKB transmission, with unit prefactor, is $e^{-S}$, where
\begin{equation}
S(E)=\frac{2}{\hbar}\int_0^{x_t}\sqrt{2m[V(x)-E]}\,dx,
\qquad x_t=W\left(1-\sqrt{E/E_b}\right).
\label{wkb}
\end{equation}
The turning point $x_t$ follows from $V(x_t)=E$.

Set $u=1-x/W$ and $e=E/E_b$. Then $dx=-W\,du$, the limits become $1$ and $\sqrt e$, and
\begin{equation}
S=\frac{2W\sqrt{2mE_b}}{\hbar}\int_{\sqrt e}^{1}\sqrt{u^2-e}\,du .
\label{scaled}
\end{equation}
Inserting $W$ from \eqref{barrier},
\begin{equation}
\frac{W\sqrt{2mE_b}}{\hbar}
=\frac{2E_b}{q\hbar}\sqrt{\frac{m\epsilon}{N}}
=\frac{E_b}{E_{00}},
\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\epsilon}} .
\label{e00}
\end{equation}
At $e=0$ the integral in \eqref{scaled} is $1/2$, so $S(0)=E_b/E_{00}$.

For $e>0$, call the integral $I$ and integrate by parts. The boundary term vanishes at $u=\sqrt e$:
\begin{align}
I&=\sqrt{1-e}-\int_{\sqrt e}^1\frac{u^2}{\sqrt{u^2-e}}\,du
\nonumber\\
&=\sqrt{1-e}-I-e\int_{\sqrt e}^1\frac{du}{\sqrt{u^2-e}} .
\label{parts}
\end{align}
The second line uses $u^2=(u^2-e)+e$. The remaining integrand is the derivative of $\ln(u+\sqrt{u^2-e})$, so
\begin{equation}
L\equiv\int_{\sqrt e}^1\frac{du}{\sqrt{u^2-e}}
=\ln\frac{1+\sqrt{1-e}}{\sqrt e},\qquad
2I=\sqrt{1-e}-eL .
\label{log}
\end{equation}
Since $S=2E_bI/E_{00}$,
\begin{equation}
S(E)=\frac{1}{E_{00}}\left[\sqrt{E_b(E_b-E)}
-E\ln\frac{\sqrt{E_b}+\sqrt{E_b-E}}{\sqrt E}\right].
\label{closed}
\end{equation}

\subsection{Where the logarithm comes from}

For $e\ll1$, use
\begin{align}
\sqrt{1-e}&=1-\frac e2-\frac{e^2}{8}+O(e^3),\\
L&=\ln\left(2-\frac e2\right)-\frac12\ln e+O(e^2)
=\frac12\ln\frac4e-\frac e4+O(e^2).
\end{align}
In $2I$ the quadratic terms combine as $-e^2/8+e^2/4=e^2/8$. Therefore
\begin{equation}
S(E)=\frac1{E_{00}}\left[E_b-\frac E2\left(1+\ln\frac{4E_b}{E}\right)
+\frac{E^2}{8E_b}+\dots\right].
\label{small}
\end{equation}
Numerical quadrature of \eqref{scaled} at $e=0.001$, with the lower-order terms subtracted, gives $0.12503$ for the last coefficient, against $1/8$.

The logarithm arises from the gentle foot of the barrier. For $u\gg\sqrt e$ the integrand is $u-e/(2u)$, and the second term gains equal amounts from each decade of $u$ between $\sqrt e$ and $1$. In $2I$ this region contributes $-e\int_{\sqrt e}^1du/u=-(e/2)\ln(1/e)$, which is the logarithmic part of \eqref{small}. A Taylor series in $e$ would extend the same integral to $u=0$, where it diverges.

The slope shows this directly. Differentiating \eqref{scaled} gives no term from the moving limit, because the integrand vanishes there:
\begin{equation}
\frac{dS}{dE}=\frac{1}{E_{00}}\frac{d(2I)}{de}=-\frac{L}{E_{00}}.
\label{slope}
\end{equation}
The parabola \eqref{barrier} has the form $\frac12m\omega^2(W-x)^2$ with $m\omega^2=q^2N/\epsilon$, so $\hbar\omega=2E_{00}$. In the inverted potential $-V$, a classical particle of energy $-E$ crosses the barrier region in a time $\int dx/\sqrt{2(V-E)/m}=L/\omega$. This time grows logarithmically as $E\to0$, since the particle then comes to rest ever closer to the top of the inverted parabola.

\subsection{The exponent at fixed barrier height}

The Fermi level lies $\xi$ above the bulk band edge and $\phi_B$ below the barrier top. At zero bias $E_b=\phi_B+\xi$. A Fermi electron moving along the normal has $E=\xi$, hence $E_b-E=\phi_B$. With $r=\xi/\phi_B$, equation \eqref{closed} becomes
\begin{equation}
S(\xi)=\frac{\phi_B}{E_{00}}h(r),\qquad
h(r)=\sqrt{1+r}-r\,\operatorname{arsinh}\frac1{\sqrt r},
\label{h}
\end{equation}
because $(1+\sqrt{1+r})/\sqrt r=1/\sqrt r+\sqrt{1+1/r}$ is the argument of the logarithm that defines the inverse hyperbolic sine.

For small $r$ the square root is $1+r/2-r^2/8$, and the inverse hyperbolic sine is $\frac12\ln(4/r)+r/4$. The quadratic terms are now $-r^2/8-r^2/4$, and
\begin{equation}
S(\xi)=\frac1{E_{00}}\left[\phi_B+\frac\xi2\left(1-\ln\frac{4\phi_B}{\xi}\right)
-\frac{3\xi^2}{8\phi_B}+\dots\right].
\label{contact}
\end{equation}
Quadrature at $r=0.001$ gives $-0.37484$ for the last coefficient, against $-3/8$. The non-logarithmic term has opposite signs in \eqref{small} and \eqref{contact} because the first holds $E_b$ fixed and the second holds $\phi_B$ fixed. A correction has a definite size only when its reference is named.

To find the sign of the whole correction, differentiate \eqref{h}. The derivative of $\operatorname{arsinh}(r^{-1/2})$ is $-1/(2r\sqrt{1+r})$, so
\begin{equation}
h'(r)=\frac{1}{\sqrt{1+r}}-\operatorname{arsinh}\frac1{\sqrt r}.
\label{hprime}
\end{equation}
With $y=1/\sqrt r$, the first term is $y/\sqrt{1+y^2}$. The second is $\int_0^ydt/\sqrt{1+t^2}$, which is larger because its integrand exceeds its value at $t=y$. Thus $h'<0$. As $h(0)=1$, the exponent lies below $\phi_B/E_{00}$ for every $\xi>0$. If $N$ is raised with $\phi_B$, $\epsilon$ and the masses held fixed, both $E_{00}$ and $\xi$ rise, and each change lowers $S$ in this model.

In the opposite limit $r\gg1$, $\sqrt{1+r}\simeq\sqrt r+1/(2\sqrt r)$ and $r\operatorname{arsinh}(1/\sqrt r)\simeq\sqrt r-1/(6\sqrt r)$. Hence $h\simeq2/(3\sqrt r)$ and
\begin{equation}
S(\xi)\simeq\frac{2\phi_B^{3/2}}{3E_{00}\sqrt\xi}
=\frac{4\sqrt{2m}\,\phi_B^{3/2}}{3\hbar qF},\qquad qF=\frac{2E_b}{W}.
\label{triangle}
\end{equation}
The second form uses \eqref{e00} with $E_b\simeq\xi$. It is the exponent of a triangular barrier with the surface field $F$: the electron now meets only the steep upper part of the parabola, and the logarithm has disappeared.

\subsection{Specific contact resistivity}

Each transverse wavevector is a channel of conductance $(2q^2/h_P)e^{-S}$, where $h_P=2\pi\hbar$ and the factor 2 counts spin. Assume one conduction valley with transverse masses $m_y,m_z$, and metal states available for every channel. The ellipse of transverse kinetic energy below $\xi-E$ has area $2\pi\sqrt{m_ym_z}(\xi-E)/\hbar^2$ in wavevector space. An interval $dE$ therefore holds $\sqrt{m_ym_z}\,dE/(2\pi\hbar^2)$ channels per unit contact area and spin. At zero temperature and small bias,
\begin{equation}
\frac1{\rho_c}=\frac{q^2\sqrt{m_ym_z}}{2\pi^2\hbar^3}\int_0^\xi e^{-S(E)}\,dE .
\label{rho}
\end{equation}

At temperature $T$, the integral up to total energy $\varepsilon$ is averaged with the weight $-df/d\varepsilon$, where $f$ is the Fermi function. Integration by parts leaves $\int_0^\infty e^{-S(E)}f(E)\,dE$, with $S=0$ above the barrier. Near the Fermi level $e^{-S}$ varies as $e^{c(E-\xi)}$, with $c=L/E_{00}$ from \eqref{slope} at $E=\xi$. Put $a=ck_BT$ and $t=e^{(E-\xi)/k_BT}$, and extend the lower energy limit to $-\infty$. For $0<a<1$,
\begin{equation}
\frac{\rho_c(0)}{\rho_c(T)}\simeq
c\,k_BT\int_0^\infty\frac{t^{a-1}}{1+t}\,dt
=\frac{\pi a}{\sin\pi a}.
\label{thermal}
\end{equation}
The estimate loses accuracy well before its divergence at $a=1$, because the linearized exponent gives too much weight to electrons far above the Fermi level. For the contact treated below, it gives a gain of $3.5$ at $a=0.76$, where the full integral gives $2.6$. The logarithm $L$ thus enters both the exponent and the temperature range of the estimate.

\subsection{A contact to niobium-doped anatase}

Take rough typical parameters for heavily niobium-doped anatase TiO$_2$: $N=3\times10^{20}$ cm$^{-3}$, relative static permittivity 40, and masses $0.5$, $0.5$ and $4$ in units of the free-electron mass. The contact normal lies along a light axis. The barrier $\phi_B=0.600$ eV is chosen, since it depends on the metal and the interface.

The density-of-states mass is $m_d=(0.5\times0.5\times4)^{1/3}=1.0$, and $\xi=\hbar^2(3\pi^2N)^{2/3}/(2m_d)=0.1634$ eV. Thus $E_b=0.7634$ eV. Equations \eqref{e00} and \eqref{barrier} give $E_{00}=0.07191$ eV and $W=3.35$ nm, with a surface field of $4.55$ MV/cm. From \eqref{closed},
\begin{align}
S(\xi)&=\frac{\sqrt{0.7634\times0.600}-0.1634\times1.4055}{0.07191}
\nonumber\\
&=9.412-3.194=6.218 .
\end{align}
Direct quadrature of \eqref{wkb} gives the same value. The uncorrected exponent is $0.600/0.07191=8.344$, so the transmission rises by $e^{8.344-6.218}=8.4$. The leading logarithm in \eqref{contact} gives $6.43$, and the quadratic term brings this to $6.20$. At $\xi/\phi_B=0.27$ the expansion is already useful, but \eqref{closed} costs no more.

With the depletion layer taken as empty, equation \eqref{rho} gives $\rho_c=4.9\times10^{-7}$ $\Omega\,$cm$^2$ ($4.9\times10^{-11}$ $\Omega\,$m$^2$) at zero temperature. A direct sum over transverse wavevectors agrees, and refining its mesh from $300\times300$ to $600\times600$ changes it by $0.0006\%$. At 300 K, $c=1.4055/0.07191=19.5$ eV$^{-1}$ and $a=0.505$. Equation \eqref{thermal} predicts a conductance gain of $1.59$; the full Fermi-weighted integral, with $\xi$ kept at its zero-temperature value, gives $1.58$ and $\rho_c=3.1\times10^{-7}$ $\Omega\,$cm$^2$. The close agreement of the two gains is partly a cancellation: the linearized exponent overestimates both the zero-temperature and the 300 K integral, each by about $15\%$.

\subsection{Electrons left in the depletion layer}

Full depletion cannot hold where $V<\xi$, because states below the Fermi level remain occupied there. In the zero-temperature Thomas--Fermi approximation their density is $N(1-V/\xi)^{3/2}$. Subtract it from the donor density in \eqref{poisson}, multiply by $V'$ and integrate from the bulk. For $V>\xi$,
\begin{equation}
\frac{V'^2}{2}=\frac{q^2N}{\epsilon}
\left[V-\int_0^\xi\left(1-\frac v\xi\right)^{3/2}dv\right]
=\frac{q^2N}{\epsilon}\left(V-\frac{2\xi}{5}\right).
\label{tf}
\end{equation}
The part of the barrier seen by a Fermi electron is still a parabola of the same curvature, but its vertex lies at $2\xi/5$. Measured from there, the electron has energy $3\xi/5$ and the top lies at $\phi_B+3\xi/5$. Its exponent is therefore \eqref{h} with $\xi$ replaced by $3\xi/5$ at fixed $\phi_B$. The logarithm survives with a smaller coefficient.

In the example this gives $S=6.77$, and numerical integration of the nonlinear Poisson equation agrees. The transmission is $0.58$ times the full-depletion value. Relative to $e^{-\phi_B/E_{00}}$, the enhancement is $e^{8.344-6.767}=4.8$ instead of $8.4$. For $E<\xi$ the turning point lies in the partly filled region, and this replacement does not apply. Integrating the WKB exponent through the Thomas--Fermi barrier at every energy gives $\rho_c=1.0\times10^{-6}$ $\Omega\,$cm$^2$ at zero temperature and $5.5\times10^{-7}$ $\Omega\,$cm$^2$ at 300 K, so the values found above for an empty layer are too low by a factor of about two. The 300 K value keeps the zero-temperature barrier and $\xi$. A self-consistent Schr\"odinger--Poisson barrier gives $S=6.76$ at low temperature, close to the Thomas--Fermi value, but at 300 K it raises $\rho_c$ by about $8\%$, to $5.9\times10^{-7}$ $\Omega\,$cm$^2$.

\subsection{Limits of the WKB exponent}

The metal side of the barrier is abrupt, which adds a prefactor. Let $k$ be the wavevector in the metal and $\kappa$ the decay constant at $x=0^+$, with equal masses on both sides. Matching an incident amplitude $A$ to a wave with $\psi'(0)=-\kappa\psi(0)$ gives $A=\frac12\psi(0)(1+i\kappa/k)$. For a transmitted wave of flux $\hbar/m$, the WKB connection through the smooth turning point gives $|\psi(0)|^2=e^S/\kappa$. Dividing by the incident flux $\hbar k|A|^2/m$,
\begin{equation}
\mathcal T=\frac{4k\kappa}{k^2+\kappa^2}\,e^{-S}.
\label{edge}
\end{equation}
With a metal band bottom 5 eV below the bulk edge, the factor is $1.22$ in the example. A numerical solution of the Schr\"odinger equation for the same parabola gives $0.97$ times \eqref{edge} at $E=\xi$. For $E=E_b/2$ and a metal band bottom $4E_b$ below the bulk edge, the numerical transmission lies below \eqref{edge}, and the shortfall, divided by \eqref{edge}, falls from $4.9\%$ at $E_b/E_{00}=20$ to $0.43\%$ at $160$.

The approximation fails for $E\ll E_{00}$. As $E\to0$ a transmitted wave of unit amplitude requires a finite incident amplitude, while its flux vanishes as $\sqrt E$; equation \eqref{edge} stays finite. At $E=0.01E_{00}$ the numerical transmission is $0.39$ times \eqref{edge}. Here $\xi/E_{00}=2.27$, so the Fermi electron is well outside that range. Using the numerical transmission in place of $e^{-S}$ at every energy lowers the empty-layer $\rho_c$ by about $23\%$ at zero temperature and $18\%$ at 300 K.

\subsection{The model beside a real contact}

Several omissions matter more than the last digits of $S$. Some are sized here for the Fermi electron, starting from $S=6.22$ and changing one assumption at a time. The image force lowers $S$ to $5.84$ with the static permittivity and to $4.20$ with a rough optical value of 6, raising the transmission by factors of $1.5$ and $7.5$. Two-band dispersion with a gap of 3.2 eV gives $5.88$, a factor of $1.4$. Turning the heavy axis along the normal, with $\epsilon$ held fixed, gives $17.6$ and reduces the transmission by almost five orders of magnitude, the largest of the changes sized here. In that orientation $a=1.43$ at 300 K, so thermally excited electrons carry most of the current, and the resistivity at 300 K rises by a smaller factor, about $2\times10^4$. Holding $\epsilon$ fixed overstates this contrast, because the static permittivity of anatase along the heavy axis is roughly half the in-plane value; with 23 in place of 40 the exponent is $13.3$ and both factors fall to about $10^3$. The mean donor spacing, $1.5$ nm, is nearly half of $W$, so a real barrier varies along the interface; this effect is not sized here. These changes can also add up: in the Thomas--Fermi barrier, the optical image force and two-band dispersion together lower the resistivity at 300 K from $5.5\times10^{-7}$ to about $6\times10^{-8}$ $\Omega\,$cm$^2$. The permittivity is a further uncertainty, because a low-field value is used at a surface field of several MV/cm. Halving it to 20, with no other change to the Thomas--Fermi barrier, would give about $8\times10^{-8}$ $\Omega\,$cm$^2$. The calculated $\rho_c$ therefore illustrates the size of the Fermi-energy correction for a uniform contact on a light-axis face; it does not predict a measured resistivity to within an order of magnitude. A different barrier height or an interfacial layer would change it further. The numerical output lists the input parameters.

\section*{Calculated quantities}
\begin{verbatim}
donor density: 3.0e+20 cm^-3
relative permittivity, static: 40
relative permittivity, optical: 6
masses normal, y, z: 0.5, 0.5, 4.0 m0
density-of-states mass: 1.000 m0
barrier phi_B: 0.600 eV
band gap: 3.2 eV
temperature: 300 K, kT = 0.02585 eV
Fermi energy xi: 0.1634 eV
xi/kT: 6.32
xi/phi_B: 0.2724
band bending Eb: 0.7634 eV
E00: 0.07191 eV
xi/E00: 2.273
depletion width W: 3.354 nm
turning point of Fermi electron: 1.802 nm
field at metal: 4.552 MV/cm
mean donor spacing: 1.494 nm
band-edge exponent Eb/E00: 10.6166
uncorrected exponent phi_B/E00: 8.3441
square-root term: 9.4120
logarithmic term: 3.1941
S(xi), closed form: 6.2179
S(xi), quadrature: 6.2179
S(xi), leading logarithm: 6.4272
S(xi), with second order: 6.1951
factor exp(phi_B/E00 - S): 8.382
second-order coefficient, fixed Eb: 0.12503
second-order coefficient, fixed phi_B: -0.37484
slope -dS/dE at xi: 19.546 1/eV
slope times kT: 0.5053
rho_c at 0 K: 4.897e-07 ohm cm^2
rho_c at 0 K: 4.897e-11 ohm m^2
rho_c at 0 K, 600x600 k mesh: 4.897e-07 ohm cm^2
k-mesh shift 300 to 600: 0.0006 %
rho_c at 300 K: 3.100e-07 ohm cm^2
thermal conductance gain: 1.580
S, Thomas-Fermi depletion: 6.7674
S, Thomas-Fermi, from Poisson: 6.7674
transmission factor from it: 0.577
S, image force, static eps: 5.8376
S, image force, optical eps: 4.2009
image-force mesh shift: 1.2e-07
S, two-band dispersion: 5.8847
S, heavy mass along normal: 17.587
metal band depth below bulk edge: 5.0 eV
abrupt-metal factor: 1.222
exact/WKB with factor, E = xi: 0.970
exact/WKB with factor, E = 0.01 E00: 0.393
exact/WKB error, Eb/E00 = 20, E = Eb/2: 0.0492
exact/WKB error, Eb/E00 = 160, E = Eb/2: 0.0043
\end{verbatim}
